**Flux-induced gap of a metallic nanotube, tested on the lattice**

The result under test is \(E_g=(2\hbar v_F/R)\,d\), where \(R\) is the tube radius, \(v_F\) the Fermi velocity and \(d\) the distance of \(\Phi/(h/e)\) from the nearest integer. The program builds tight-binding tubes atom by atom and inserts the flux \(\Phi\) as a phase on bonds crossing one line. It asserts agreement with the gap law for armchair, zigzag and chiral metallic tubes, within stated lattice corrections, and also tests a semiconducting tube. Further assertions cover the field slope, a curvature estimate that includes only \(\pi\)-orbital misalignment, spin splitting, ballistic conductance and midgap tunnelling. For a shell of radius 14.99 nm, the output gives a maximum gap of 38.4 meV at 2.93 T, from both the formula and the full lattice. The calculated conductance of a neutral shell at 4.2 K collapses at half flux, whereas at 300 K it falls by about 10%. With the Fermi level held 100 meV from neutrality at 4.2 K, it rises instead. Electron repulsion is not included, and its bare scale of 96 meV exceeds the gap.

## Program and output

```python
# RESULT UNDER TEST: a metallic zone-folded nanotube of radius R threaded by
# axial flux Phi has the gap  Eg = (2 hbar vF / R) * d,  where d is the distance
# of f = Phi/(h/e) from the nearest integer; hence Eg = hbar vF/R at f = 1/2.
# Symbols: t hopping (eV), a graphene lattice constant (nm), hbar vF = sqrt(3) a t/2
# (eV nm), (n,m) chiral indices, B axial field (T), mu Fermi level from neutrality.
# Independent road: atom-by-atom tight-binding tube, with the flux entering only
# as a phase 2 pi f on bonds that cross one cut line along the tube.
from math import gcd, pi, sqrt, sin, cosh
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import expit

HOP = 2.7
LATTICE = 0.246
HV = sqrt(3) * LATTICE * HOP / 2
FLUX_QUANTUM = const.h / const.e
VF = HV * 1e-9 * const.e / const.hbar
KB = const.k / const.e
MUB = const.physical_constants["Bohr magneton"][0] / const.e
G_SPIN = abs(const.physical_constants["electron g factor"][0])


def radius(n, m):
    return LATTICE * sqrt(n * n + n * m + m * m) / (2 * pi)


def distance(x):
    return abs(x - round(x))


def dirac_gap(R, f):
    return 2 * HV / R * distance(f)


def build_tube(n, m):
    """Bonds of one translational cell: A index, B index, windings, bond angle."""
    g = gcd(2 * n + m, 2 * m + n)
    t1, t2 = (2 * m + n) // g, -(2 * n + m) // g
    N = 2 * (n * n + n * m + m * m) // g
    cells = {}
    for i in range(min(0, t1), n + max(0, t1) + 1):
        for j in range(t2, m + 1):
            if 0 <= j * t1 - i * t2 < N and 0 <= m * i - n * j < N:
                cells[(i, j)] = len(cells)
    assert len(cells) == N
    bonds = []
    for (i, j), index in cells.items():
        for di, dj in ((0, 0), (-1, 0), (0, -1)):
            x, y = i + di, j + dj
            around = (y * t1 - x * t2) // N
            along = (m * x - n * y) // N
            home = (x - around * n - along * t1, y - around * m - along * t2)
            angle = 2 * pi * ((1 / 3 + dj) * t1 - (1 / 3 + di) * t2) / N
            bonds.append((index, cells[home], around, along, angle))
    cols = np.array(bonds).T
    return (N, cols[0].astype(int), cols[1].astype(int), cols[2], cols[3], cols[4])


def positive_levels(tube, f, kT, curved=False):
    """Positive energies at axial Bloch phase kT; the spectrum is symmetric."""
    N, A, Bsite, around, along, angle = tube
    block = np.zeros((N, N), complex)
    strength = np.cos(angle) if curved else np.ones(len(angle))
    np.add.at(block, (A, Bsite),
              -HOP * strength * np.exp(1j * (2 * pi * f * around + kT * along)))
    return np.linalg.svd(block, compute_uv=False)


def lattice_gap(tube, f, curved=False):
    """Minimum gap over the whole axial Brillouin zone."""
    def edge(k):
        return positive_levels(tube, f, k, curved)[-1]
    step = 2 * pi / 120
    grid = -pi + step * np.arange(120)
    values = np.array([edge(k) for k in grid])
    minima = np.where((values <= np.roll(values, 1)) &
                      (values <= np.roll(values, -1)))[0]
    minima = minima[np.argsort(values[minima])][:4]
    best = values.min()
    for index in minima:
        found = minimize_scalar(edge, bounds=(grid[index] - step, grid[index] + step),
                                method="bounded", options={"xatol": 1e-9})
        best = min(best, found.fun)
    return 2 * best


# Armchair tube: triangle wave, period h/e and closed lattice form
armchair = build_tube(10, 10)
R10 = radius(10, 10)
for f in (0.0, 0.1, 0.25, 0.5, 0.8, 1.0, 1.3):
    gap = lattice_gap(armchair, f)
    assert abs(gap - dirac_gap(R10, f)) < 0.005 * dirac_gap(R10, f) + 1e-6
    assert abs(gap - 2 * HOP * sin(pi * distance(f) / 10)) < 1e-6

# Field slope e vF R, from a small field on the lattice
small_field = 50.0
small_f = small_field * pi * (R10 * 1e-9) ** 2 / FLUX_QUANTUM
slope = lattice_gap(armchair, small_f) / small_field
assert abs(slope / (VF * R10 * 1e-9) - 1) < 1e-3

# Zigzag tubes: leading warping correction; chiral tube: same linear law
for n in (12, 24):
    tube, R = build_tube(n, 0), radius(n, 0)
    for f in (0.2, 0.5):
        ratio = lattice_gap(tube, f) / dirac_gap(R, f)
        warp = LATTICE * f / (4 * sqrt(3) * R)
        assert abs(ratio - (1 - warp)) < (LATTICE * f / (2 * R)) ** 2 / 5
chiral, R74 = build_tube(7, 4), radius(7, 4)
for f in (0.2, 0.5):
    error = abs(lattice_gap(chiral, f) / dirac_gap(R74, f) - 1)
    assert error < LATTICE * f / (4 * sqrt(3) * R74) + (LATTICE * f / (2 * R74)) ** 2


# Semiconducting tube: transverse wavevectors displaced by one third
def semiconducting_gap(R, f):
    return 2 * HV / R * min(distance(f + 1 / 3), distance(f - 1 / 3))


semi, R13 = build_tube(13, 0), radius(13, 0)
for f in (0.0, 0.5):
    assert abs(lattice_gap(semi, f) / semiconducting_gap(R13, f) - 1) < 0.04


# Curvature by misalignment of pi orbitals only
def curvature_gap(R):
    return HOP * LATTICE ** 2 / (4 * R ** 2)


zigzag, R12 = build_tube(12, 0), radius(12, 0)
zero_flux_gap = lattice_gap(zigzag, 0.0, curved=True)
assert abs(zero_flux_gap / curvature_gap(R12) - 1) < 0.02
assert lattice_gap(armchair, 0.0, curved=True) < 1e-6
closing_f = curvature_gap(R12) * R12 / (2 * HV)
assert lattice_gap(zigzag, closing_f, curved=True) < 0.1 * zero_flux_gap
assert lattice_gap(zigzag, 0.3, curved=True) > 2 * zero_flux_gap

# Spin splitting: fill half of all spin-resolved levels
splitting = 0.05
upper = np.concatenate([positive_levels(armchair, 0.5, k)
                        for k in np.linspace(-pi, pi, 121)])
both = np.concatenate([upper, -upper])
levels = np.sort(np.concatenate([both + splitting / 2, both - splitting / 2]))
half = len(levels) // 2
assert abs(levels[half] - levels[half - 1] - (2 * upper.min() - splitting)) < 1e-9


# Ballistic conductance in units of 4e^2/h; unit = hbar vF/R
def conductance(f, unit, thermal, mu=0.0):
    edges = unit * np.abs(np.arange(-60, 61) + f)
    return float(np.sum(expit(-(edges - mu) / thermal) + expit(-(edges + mu) / thermal)))


wave = np.linspace(-20, 20, 801)
bands = np.array([s * np.sqrt(wave ** 2 + (j + 0.3) ** 2)
                  for j in range(-15, 16) for s in (-1, 1)])
energy = np.linspace(-10, 10, 2001)
modes = np.array([np.sum((bands[:, :-1] < E) & (bands[:, 1:] >= E)) for E in energy])
window = expit((energy - 0.4) / 0.5) * expit(-(energy - 0.4) / 0.5) / 0.5
counted = trapezoid(modes * window, energy)
assert abs(counted / conductance(0.3, 1.0, 0.5, 0.4) - 1) < 0.005


# Midgap tunnelling through a threaded segment between unthreaded ends
def tunnelling(f, length, R):
    return 1 / cosh(f * length / R) ** 2


sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
for f, length in ((0.5, 2.0), (0.2, 5.5)):
    transfer = expm(-1j * sy @ sx * f * length)
    forward, backward = np.array([1, 1j]), np.array([1, -1j])
    system = np.column_stack([forward, -transfer @ backward])
    amplitude = np.linalg.solve(system, transfer @ forward)[0]
    assert abs(abs(amplitude) ** 2 - tunnelling(f, length, 1.0)) < 1e-10

# Worked example: outer shell of a multiwall tube
n_shell = 221
R = radius(n_shell, n_shell)
unit = HV / R
B_period = FLUX_QUANTUM / (pi * (R * 1e-9) ** 2)
B_half = B_period / 2
shell = build_tube(n_shell, n_shell)
found = minimize_scalar(lambda k: positive_levels(shell, 0.5, k)[-1],
                        bounds=(2 * pi / 3 - 0.01, 2 * pi / 3 + 0.01),
                        method="bounded", options={"xatol": 1e-5})
full_gap = 2 * found.fun
assert abs(full_gap / unit - 1) < 1e-4
R_inner = R - 0.34
f_inner = B_half * pi * (R_inner * 1e-9) ** 2 / FLUX_QUANTUM
coulomb = const.e / (4 * pi * const.epsilon_0 * R * 1e-9)
G0 = 4 * const.e ** 2 / const.h * 1e6
cold, warm = 4.2 * KB, 300 * KB
doping = 0.100
path = 1000.0

print(f"hopping t = {HOP:.1f} eV")
print(f"lattice constant a = {LATTICE:.3f} nm")
print(f"hbar vF = {HV:.4f} eV nm")
print(f"Fermi velocity vF = {VF:.3e} m/s")
print(f"flux quantum h/e = {FLUX_QUANTUM:.4e} Wb")
print(f"armchair shell index n = {n_shell}")
print(f"shell radius R = {R:.3f} nm")
print(f"field for one flux quantum = {B_period:.3f} T")
print(f"field for half a flux quantum = {B_half:.3f} T")
print(f"gap slope e vF R = {VF * R * 1e-9 * 1e3:.3f} meV/T")
for field in (1.0, 2.0, 4.0, 5.0):
    f = field / B_period
    print(f"B = {field:.1f} T: f = {f:.4f}, gap = {1e3 * dirac_gap(R, f):.2f} meV")
print(f"gap at half flux, hbar vF/R = {1e3 * unit:.3f} meV")
print(f"gap at half flux, full lattice = {1e3 * full_gap:.3f} meV")
print(f"(10,10) tube radius = {R10:.4f} nm")
B10 = FLUX_QUANTUM / (2 * pi * (R10 * 1e-9) ** 2)
print(f"(10,10) tube half-flux field = {B10:.0f} T")
print(f"(10,10) tube half-flux gap, Dirac = {dirac_gap(R10, 0.5):.4f} eV")
print(f"(10,10) tube half-flux gap, lattice = {lattice_gap(armchair, 0.5):.4f} eV")
print(f"spin splitting at half flux = {1e3 * G_SPIN * MUB * B_half:.3f} meV")
print(f"zigzag warping reduction at half flux = {100 * LATTICE / (8 * sqrt(3) * R):.3f} %")
print(f"zigzag curvature gap, pi misalignment only = {1e3 * curvature_gap(R):.3f} meV")
print(f"bare Coulomb energy e^2/(4 pi eps0 R) = {1e3 * coulomb:.1f} meV")
print(f"assumed mean free path = {path:.0f} nm")
print(f"scattering broadening hbar vF/path = {1e3 * HV / path:.3f} meV")
print(f"midgap amplitude decay length at half flux = {2 * R:.2f} nm")
for length in (100.0, 1000.0):
    print(f"midgap transmission, L = {length:.0f} nm: {tunnelling(0.5, length, R):.2e}")
print(f"next shell radius = {R_inner:.3f} nm")
print(f"next shell f at the same field = {f_inner:.4f}")
print(f"next shell gap if metallic = {1e3 * dirac_gap(R_inner, f_inner):.2f} meV")
print(f"semiconducting shell, same R, f=0: gap = {1e3 * semiconducting_gap(R, 0):.2f} meV")
print(f"semiconducting shell, same R, f=1/2: gap = {1e3 * semiconducting_gap(R, 0.5):.2f} meV")
print(f"conductance unit 4e^2/h = {G0:.2f} uS")
for name, thermal in (("4.2 K", cold), ("300 K", warm)):
    print(f"thermal energy at {name} = {1e3 * thermal:.3f} meV")
    for f in (0.0, 0.5):
        print(f"neutral shell, {name}, f = {f:.1f}: G = {G0 * conductance(f, unit, thermal):.4g} uS")
print(f"assumed doping shift mu = {1e3 * doping:.0f} meV")
for f in (0.0, 0.5):
    print(f"doped shell, 4.2 K, f = {f:.1f}: G = {G0 * conductance(f, unit, cold, doping):.2f} uS")
print("OK")
```

It prints:

```
hopping t = 2.7 eV
lattice constant a = 0.246 nm
hbar vF = 0.5752 eV nm
Fermi velocity vF = 8.739e+05 m/s
flux quantum h/e = 4.1357e-15 Wb
armchair shell index n = 221
shell radius R = 14.987 nm
field for one flux quantum = 5.861 T
field for half a flux quantum = 2.931 T
gap slope e vF R = 13.097 meV/T
B = 1.0 T: f = 0.1706, gap = 13.10 meV
B = 2.0 T: f = 0.3412, gap = 26.19 meV
B = 4.0 T: f = 0.6825, gap = 24.37 meV
B = 5.0 T: f = 0.8531, gap = 11.28 meV
gap at half flux, hbar vF/R = 38.381 meV
gap at half flux, full lattice = 38.381 meV
(10,10) tube radius = 0.6781 nm
(10,10) tube half-flux field = 1431 T
(10,10) tube half-flux gap, Dirac = 0.8482 eV
(10,10) tube half-flux gap, lattice = 0.8447 eV
spin splitting at half flux = 0.340 meV
zigzag warping reduction at half flux = 0.118 %
zigzag curvature gap, pi misalignment only = 0.182 meV
bare Coulomb energy e^2/(4 pi eps0 R) = 96.1 meV
assumed mean free path = 1000 nm
scattering broadening hbar vF/path = 0.575 meV
midgap amplitude decay length at half flux = 29.97 nm
midgap transmission, L = 100 nm: 5.05e-03
midgap transmission, L = 1000 nm: 4.20e-29
next shell radius = 14.647 nm
next shell f at the same field = 0.4776
next shell gap if metallic = 37.51 meV
semiconducting shell, same R, f=0: gap = 25.59 meV
semiconducting shell, same R, f=1/2: gap = 12.79 meV
conductance unit 4e^2/h = 154.96 uS
thermal energy at 4.2 K = 0.362 meV
neutral shell, 4.2 K, f = 0.0: G = 155 uS
neutral shell, 4.2 K, f = 0.5: G = 5.813e-21 uS
thermal energy at 300 K = 25.852 meV
neutral shell, 300 K, f = 0.0: G = 309 uS
neutral shell, 300 K, f = 0.5: G = 279.4 uS
assumed doping shift mu = 100 meV
doped shell, 4.2 K, f = 0.0: G = 774.81 uS
doped shell, 4.2 K, f = 0.5: G = 929.77 uS
OK
```
